# Steady electromigration stress in a line with a current-free extension: test program

```python
"""
Result under test: steady peak stress of a current-carrying line (length L)
with a current-free extension (length R, same cross-section), r = R/L:
    bare line            s0 + G L/2
    extension at cathode s0 + (G L/2)/(1+r)
    extension at anode   s0 + (G L/2)(1+2r)/(1+r)
G = |Z*| e rho j / Omega is the stress gradient that balances the electron
wind; s0 is the initial stress; tension is positive; x runs from cathode to
anode. The independent road is a time-dependent finite-volume network.
Network units: length L, stress G L, time L^2/kappa,
kappa = D B Omega/(k T).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq

N_LINE = 200                       # intervals along the active line


class Network:
    """Active line with a current-free branch attached at fraction a."""

    def __init__(self, r, a=0.0, mobility=None):
        n, m = N_LINE, int(round(r * N_LINE))
        h = 1.0 / n
        edges = [(i, i + 1, 1.0) for i in range(n)]
        previous = int(round(a * n))
        for k in range(m):
            edges.append((previous, n + 1 + k, 0.0))
            previous = n + 1 + k
        if mobility is None:
            mobility = np.ones(len(edges))
        size = n + 1 + m
        volume = np.zeros(size)
        ext_volume = np.zeros(size)
        stiffness = np.zeros((size, size))
        source = np.zeros(size)
        for (i, j, wind), mob in zip(edges, mobility):
            for p in (i, j):
                volume[p] += h / 2
                ext_volume[p] += (h / 2) * (1.0 - wind)
                stiffness[p, p] += mob / h
            stiffness[i, j] -= mob / h
            stiffness[j, i] -= mob / h
            source[i] += mob * wind       # wind removes atoms: tension
            source[j] -= mob * wind       # wind delivers atoms
        self.root = np.sqrt(volume)
        sym = stiffness / np.outer(self.root, self.root)
        rates, self.modes = eigh(sym)
        self.rates = np.maximum(rates, 1e-12)
        self.drive = self.modes.T @ (source / self.root)
        self.ext_start = self.modes.T @ (self.root * ext_volume / volume)

    def stress(self, t, ext_initial=0.0):
        """Stress minus s0 at all nodes; the line starts at zero."""
        amp = -np.expm1(-self.rates * t) / self.rates * self.drive
        amp = amp + ext_initial * np.exp(-self.rates * t) * self.ext_start
        return (self.modes @ amp) / self.root


def peak_formula(r, a):
    return (0.5 + r * a) / (1 + r)


def cathode_formula(r):
    return 0.5 / (1 + r)


def anode_formula(r):
    return 0.5 * (1 + 2 * r) / (1 + r)


LATE = 400.0
bare = Network(0.0)
bare_peak = bare.stress(LATE).max()
assert abs(bare_peak - 0.5) < 1e-6

# Steady peaks for several lengths and attachment points
for r in (0.5, 1.0, 3.0):
    for a in (0.0, 0.25, 0.5, 1.0):
        s = Network(r, a).stress(LATE)
        assert abs(s.max() - s[0]) < 1e-6          # peak is at the cathode
        assert abs(s[0] - peak_formula(r, a)) < 1e-6
        if a == 0.0:
            assert abs(s.max() - cathode_formula(r)) < 1e-6
            assert s.max() < bare_peak - 0.01
        if a == 0.5:
            assert abs(s.max() - bare_peak) < 1e-6  # neutral point
        if a == 1.0:
            assert abs(s.max() - anode_formula(r)) < 1e-6
            assert s.max() > bare_peak + 0.01

# Mobility must not matter in the steady state
rng = np.random.default_rng(4)
uneven = rng.uniform(0.3, 2.0, N_LINE + N_LINE // 2)
for a in (0.0, 1.0):
    s = Network(0.5, a, uneven).stress(LATE)
    assert abs(s.max() - peak_formula(0.5, a)) < 1e-6

# Example geometry: extension half as long as the line
ratio = 0.5
at_cathode = Network(ratio, 0.0)
at_anode = Network(ratio, 1.0)
sc = at_cathode.stress(LATE)
sa = at_anode.stress(LATE)

# Atoms given to or taken from the line, found from the line's own stress
x_line = np.linspace(0, 1, N_LINE + 1)
given = -trapezoid(sc[:N_LINE + 1], x_line)
taken = trapezoid(sa[:N_LINE + 1], x_line)
assert abs(given - ratio / (2 * (1 + ratio))) < 1e-6
assert abs(taken - given) < 1e-6

# Initial stress of the extension: the sign of the effect flips at +-1/2
for start, lower in ((0.4, True), (0.6, False)):
    assert (at_cathode.stress(LATE, start).max() < bare_peak) == lower
for start, higher in ((-0.4, True), (-0.6, False)):
    assert (at_anode.stress(LATE, start).max() > bare_peak) == higher

# Behaviour in time
times = np.logspace(-3, 2, 160)


def history(network):
    rows = np.array([network.stress(t) for t in times])
    assert np.max(rows.max(axis=1) - rows[:, 0]) < 1e-8
    return rows[:, 0]


bare_hist = history(bare)
long_cathode = history(Network(3.0, 0.0))
long_anode = history(Network(3.0, 1.0))
short_cathode = history(at_cathode)
short_anode = history(at_anode)
for hist in (long_cathode, short_cathode):
    assert np.all(hist < bare_hist)
for hist in (long_anode, short_anode):
    assert np.all(hist > bare_hist - 1e-8)
    assert np.all(np.diff(hist) > -1e-8)
assert long_cathode.max() > cathode_formula(3.0) + 0.01
assert history(Network(1.1, 0.0)).max() > cathode_formula(1.1) + 1e-3
assert history(Network(0.9, 0.0)).max() < cathode_formula(0.9) + 1e-7
assert short_cathode.max() < cathode_formula(ratio) + 1e-7

# Early rise: half as large with a cathode extension, unchanged at anode
t_early = 0.01
early_bare = bare.stress(t_early)[0]
early_cathode = at_cathode.stress(t_early)[0]
early_anode = at_anode.stress(t_early)[0]
assert abs(early_bare / (2 * np.sqrt(t_early / np.pi)) - 1) < 5e-3
assert abs(early_cathode / early_bare - 0.5) < 5e-3
assert abs(early_anode / early_bare - 1) < 1e-6

# Worked example: rough typical values for a copper damascene line
e, kB = const.e, const.k
T = 573.0                 # K
j = 1.0e10                # A/m^2
L = 50e-6                 # m
R = ratio * L
Z = 1.0                   # magnitude of effective charge number
rho = 4.0e-8              # ohm m
Omega = 1.18e-29          # m^3
B = 20e9                  # Pa
D = 1.0e-16               # m^2/s
s0 = 20e6                 # Pa
s_crit = 180e6            # Pa
G = Z * e * rho * j / Omega
GL = G * L
p_bare = s0 + GL / 2
p_cat = s0 + GL * cathode_formula(ratio)
p_ano = s0 + GL * anode_formula(ratio)
for p, s in ((p_bare, bare.stress(LATE)), (p_cat, sc), (p_ano, sa)):
    assert abs(p - s0 - GL * s.max()) < 1e3
assert p_cat < p_bare < s_crit < p_ano

# Allowed current-length products, checked through the network peaks
jl_bare = 2 * Omega * (s_crit - s0) / (Z * e * rho)
jl_cat = jl_bare * (1 + ratio)
jl_ano = jl_bare * (1 + ratio) / (1 + 2 * ratio)
for jl, s in ((jl_bare, bare.stress(LATE)), (jl_cat, sc), (jl_ano, sa)):
    reached = s0 + Z * e * rho * jl / Omega * s.max()
    assert abs(reached / s_crit - 1) < 1e-5

kappa = D * B * Omega / (kB * T)
t_unit = L**2 / kappa
t_cross = t_unit * brentq(
    lambda t: s0 + GL * at_anode.stress(t)[0] - s_crit, 1e-3, 50)
moved = R * (p_cat - s0) / B
assert abs(moved / (given * GL * L / B) - 1) < 1e-5


# Neglected effect: finite compressibility, C proportional to exp(-s/B)
def finite_peak(length, a):
    def excess(top):
        line = quad(lambda u: np.exp(-(top - GL * u) / B), 0, 1)[0]
        ext = length * np.exp(-(top - GL * a) / B)
        return line + ext - (1 + length) * np.exp(-s0 / B)
    return brentq(excess, -1e9, 2e9, xtol=1.0)


shifts = [finite_peak(0, 0) - p_bare, finite_peak(ratio, 0) - p_cat,
          finite_peak(ratio, 1) - p_ano]
effect = p_bare - p_cat
assert max(abs(v) for v in shifts) < 0.02 * effect

# Other neglected effects, rough sizes
width, thick = 100e-9, 200e-9      # line cross-section, m
oxide, k_diel = 1e-6, 0.3          # dielectric height m, W/(m K)
heat = j**2 * rho * width * thick
dT = heat * oxide / (k_diel * width)   # no lateral spreading: upper size
mismatch = 1.4e-5                  # expansion of copper minus silicon, 1/K
Q_heat = 0.1 * e                   # assumed heat of transport, J
s_heat = 3 * B * mismatch * dT
s_thermo = Q_heat * dT / (T * Omega)
s_fringe = G * width
T_use = 378.0
s_use = 3 * B * mismatch * (T - T_use)
D_factor = np.exp(Omega * p_ano / (kB * T))


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (rough typical values)")
show("Test temperature", T, "K", 0)
show("Current density", j / 1e10, "MA/cm2")
show("Line length L", L * 1e6, "um", 0)
show("Extension length R", R * 1e6, "um", 0)
show("Effective charge magnitude", Z, "(none)")
show("Resistivity", rho * 1e8, "uohm cm")
show("Atomic volume", Omega * 1e27, "nm3", 4)
show("Effective modulus B", B / 1e9, "GPa", 0)
print(f"Effective diffusivity: {D * 1e4:.1e} cm2/s")
show("Initial stress", s0 / 1e6, "MPa", 0)
show("Chosen voiding threshold", s_crit / 1e6, "MPa", 0)
print("STEADY STATE")
show("Stress gradient G", G / 1e12, "MPa/um", 3)
show("End-to-end stress difference GL", GL / 1e6, "MPa")
show("Peak, bare line", p_bare / 1e6, "MPa")
show("Peak, extension at cathode", p_cat / 1e6, "MPa")
show("Peak, extension at anode", p_ano / 1e6, "MPa")
show("Size of either change", effect / 1e6, "MPa")
show("Network peak, bare", (s0 + GL * bare_peak) / 1e6, "MPa")
show("Network peak, cathode", (s0 + GL * sc.max()) / 1e6, "MPa")
show("Network peak, anode", (s0 + GL * sa.max()) / 1e6, "MPa")
show("Anode-end stress, bare", (p_bare - GL) / 1e6, "MPa")
show("Anode-end stress, cathode extension", (p_cat - GL) / 1e6, "MPa")
show("Anode-end stress, anode extension", (p_ano - GL) / 1e6, "MPa")
show("Metal length exchanged", moved * 1e9, "nm")
show("Operating jL", j * L / 100, "A/cm", 0)
show("Allowed jL, bare", jl_bare / 100, "A/cm", 0)
show("Allowed jL, cathode extension", jl_cat / 100, "A/cm", 0)
show("Allowed jL, anode extension", jl_ano / 100, "A/cm", 0)
print("TIME")
show("Diffusion time L^2/kappa", t_unit / 3600, "h", 0)
show("Threshold crossing, anode extension", t_cross / 3600, "h", 0)
show("Early rise ratio, cathode/bare", early_cathode / early_bare,
     "(none)", 3)
show("R=3L at cathode, steady excess", cathode_formula(3.0), "GL", 3)
show("R=3L at cathode, largest excess in time", long_cathode.max(),
     "GL", 3)
print("NEGLECTED EFFECTS (rough sizes)")
show("Compressibility shift, bare", shifts[0] / 1e6, "MPa", 2)
show("Compressibility shift, cathode", shifts[1] / 1e6, "MPa", 2)
show("Compressibility shift, anode", shifts[2] / 1e6, "MPa", 2)
show("Joule heating, upper size", dT, "K")
show("Thermal stress from that heating", s_heat / 1e6, "MPa")
show("Thermomigration stress (0.1 eV assumed)", s_thermo / 1e6, "MPa")
show("Current fringing over one width", s_fringe / 1e6, "MPa", 2)
show("Diffusivity factor at anode-case peak", D_factor, "(none)", 2)
show("Use temperature", T_use, "K", 0)
show("Added thermal tension at use temperature", s_use / 1e6, "MPa", 0)
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values)
Test temperature: 573 K
Current density: 1.0 MA/cm2
Line length L: 50 um
Extension length R: 25 um
Effective charge magnitude: 1.0 (none)
Resistivity: 4.0 uohm cm
Atomic volume: 0.0118 nm3
Effective modulus B: 20 GPa
Effective diffusivity: 1.0e-12 cm2/s
Initial stress: 20 MPa
Chosen voiding threshold: 180 MPa
STEADY STATE
Stress gradient G: 5.431 MPa/um
End-to-end stress difference GL: 271.6 MPa
Peak, bare line: 155.8 MPa
Peak, extension at cathode: 110.5 MPa
Peak, extension at anode: 201.0 MPa
Size of either change: 45.3 MPa
Network peak, bare: 155.8 MPa
Network peak, cathode: 110.5 MPa
Network peak, anode: 201.0 MPa
Anode-end stress, bare: -115.8 MPa
Anode-end stress, cathode extension: -161.0 MPa
Anode-end stress, anode extension: -70.5 MPa
Metal length exchanged: 113.1 nm
Operating jL: 5000 A/cm
Allowed jL, bare: 5892 A/cm
Allowed jL, cathode extension: 8838 A/cm
Allowed jL, anode extension: 4419 A/cm
TIME
Diffusion time L^2/kappa: 233 h
Threshold crossing, anode extension: 94 h
Early rise ratio, cathode/bare: 0.500 (none)
R=3L at cathode, steady excess: 0.125 GL
R=3L at cathode, largest excess in time: 0.242 GL
NEGLECTED EFFECTS (rough sizes)
Compressibility shift, bare: 0.15 MPa
Compressibility shift, cathode: 0.20 MPa
Compressibility shift, anode: 0.20 MPa
Joule heating, upper size: 2.7 K
Thermal stress from that heating: 2.2 MPa
Thermomigration stress (0.1 eV assumed): 6.3 MPa
Current fringing over one width: 0.54 MPa
Diffusivity factor at anode-case peak: 1.35 (none)
Use temperature: 378 K
Added thermal tension at use temperature: 164 MPa
ALL CHECKS PASSED
```
